# Heat Conduction and Phonon Drag in Nanostructured Silicon: A Debye Model: test program

```python
# Result under test: in a Debye model, lattice conductivity and phonon drag are
#   kappa = (1/3) sum C v^2 tau,   |S| = (1/(3 n e)) sum C gamma tau,
# with C the heat capacity of a mode per volume, v its speed, tau its lifetime,
# gamma its damping rate by n electrons per volume, e the elementary charge.
# Drag weights low frequencies and long free paths. Boundaries therefore remove
# drag more than kappa; small mass inclusions can do the opposite.
# q: wavenumber, omega: angular frequency, T: temperature. SI units inside.
from types import SimpleNamespace
import numpy as np
from scipy import constants as sc, optimize, special

KB, HBAR, E = sc.k, sc.hbar, sc.e
PI = np.pi
# Rough silicon parameters
RHO = 2330.0
SPEED = np.array([[9000.0], [5400.0]])       # longitudinal, transverse
COUNT = np.array([[1.0], [2.0]])
B = 1.5e-19                                  # bulk rate = B T omega^2
XI_D, XI_U = 1.0 * E, 9.0 * E                # deformation potentials
XI2 = np.array([[XI_D**2 + 2*XI_D*XI_U/3 + XI_U**2/5], [XI_U**2/15]])
M_LONG, M_TRANS = 0.92 * sc.m_e, 0.19 * sc.m_e
MASS = (M_LONG * M_TRANS**2) ** (1/3)
T0, N_EL = 300.0, 1e23
LENGTH, RADIUS, CONTRAST = 50e-9, 0.3e-9, 1.3
ATOM_VOLUME = 28.09 * sc.atomic_mass / RHO
QD = (6 * PI**2 / (2 * ATOM_VOLUME)) ** (1/3)

node, weight = np.polynomial.legendre.leggauss(800)
node, weight = (node + 1) / 2, weight / 2
q = QD * node**3                            # dense nodes at small q
dq = 3 * QD * node**2 * weight


def damping(q, omega, T, mass, xi2):
    """Phonon damping rate by electrons, per unit electron density."""
    vp = omega / q
    return (np.sqrt(PI * mass / (2*KB*T)) * xi2 / (RHO * vp * HBAR)
            * 2 * np.sinh(HBAR * omega / (2*KB*T))
            * np.exp(-(HBAR*q)**2 / (8*mass*KB*T) - mass*vp**2 / (2*KB*T)))


def modes(T=T0, mass=MASS, bent=False):
    omega, vg = SPEED * q, SPEED * np.ones_like(q)
    if bent:
        omega = SPEED * QD * 2/PI * np.sin(PI * q / (2*QD))
        vg = SPEED * np.cos(PI * q / (2*QD))
    half = HBAR * omega / (2*KB*T)
    heat = COUNT * KB * (half/np.sinh(half))**2 * q**2 * dq / (2*PI**2)
    gamma = damping(q, omega, T, mass, XI2)
    return SimpleNamespace(omega=omega, vg=vg, heat=heat, gamma=gamma,
                           bulk=B*T*omega**2, heat_source=vg**2,
                           drag_source=vg*q/omega*gamma/E)


def amplitude(m, source, extra=0.0, share=0.0):
    """Steady phonon amplitude; share = momentum-conserving part of bulk."""
    total, normal, drift = m.bulk + extra, share * m.bulk, 0.0
    if share:
        w = m.heat / m.vg**2
        drift = (np.sum(w*source*normal/total)
                 / np.sum(w*normal*(1 - normal/total)))
    return (source + drift * normal) / total


def response(m, source, extra=0.0, share=0.0):
    return np.sum(m.heat * amplitude(m, source, extra, share)) / 3


def phases(x, contrast, lmax=24):
    """Phase shifts of a scalar wave on a sphere of raised density."""
    y, out = x * np.sqrt(1 + contrast), []
    for l in range(lmax + 1):
        j, dj = special.spherical_jn(l, x), special.spherical_jn(l, x, True)
        n, dn = special.spherical_yn(l, x), special.spherical_yn(l, x, True)
        i, di = special.spherical_jn(l, y), special.spherical_jn(l, y, True)
        out.append(np.arctan((x*dj*i - y*j*di) / (x*dn*i - y*n*di)))
    return np.array(out)


def cross_section(x, contrast):
    """Transport cross-section divided by radius squared; x = q radius."""
    safe = np.maximum(x, 0.01)              # fourth-power law below this x
    d = phases(safe, contrast)
    l = np.arange(len(d) - 1).reshape((-1,) + (1,) * np.ndim(x))
    total = np.sum((l + 1) * np.sin(d[:-1] - d[1:])**2, axis=0)
    return 4*PI / safe**2 * total * (x / safe)**4


def electron_shape(r, t):
    """Change of pumping if electron relaxation time varies as energy^r."""
    return (special.gamma(2.5) / special.gamma(2.5 + r) * special.gamma(r + 1)
            * special.gammaincc(r + 1, t) * np.exp(t))


def close(a, b, tol):
    assert abs(a / b - 1) < tol, (a, b)


base = modes()
qc = np.sqrt(8 * MASS * KB * T0) / HBAR

# Damping and pumping from the golden rule with a narrow Gaussian for delta
qt = 0.7 * qc
wt = SPEED[0, 0] * qt
p, xt = 2 * qt / qc, HBAR * wt / (KB * T0)
s = ((np.arange(600) + 0.5) * 0.01)[:, None]
c = ((np.arange(6000) + 0.5) / 3000 - 1)[None, :]
e1, e2 = s**2, s**2 + 2*s*p*c + p**2
width = 0.015
delta = np.exp(-((e2 - e1 - xt)/width)**2 / 2) / (width*np.sqrt(2*PI))
measure = 2*PI * s**2 * 0.01 / 3000 / PI**1.5 * delta
front = 2*PI/HBAR * XI2[0, 0]*HBAR*qt**2 / (2*RHO*wt) / (KB*T0)
gamma_t = damping(qt, wt, T0, MASS, XI2[0, 0])
close(front * np.sum(measure*(np.exp(-e1) - np.exp(-e2))), gamma_t, 3e-3)
occ = 1 / np.expm1(xt)
for r in (0.0, -0.5, 1.5):
    norm = special.gamma(2.5) / special.gamma(2.5 + r)
    gain = (occ + 1) * np.exp(-e2) * 2 * norm * e2**r * (s*c + p)
    loss = occ * np.exp(-e1) * 2 * norm * e1**r * s*c
    pumped = front * np.sum(measure * (gain - loss))
    law = gamma_t * electron_shape(r, p**2/4) * occ*(occ + 1) * 2*p
    close(pumped, law, 0.01)                # small phonon energy assumed
del e1, e2, delta, measure, gain, loss

# Force of a phonon wind, summed on a Cartesian grid, against Peltier flux
g = (np.arange(100) + 0.5) * 0.04 * qc
gx, gy, gz = g[:, None, None], g[None, :, None], g[None, None, :]
size = np.sqrt(gx**2 + gy**2 + gz**2)
force = 0.0
for b in range(2):
    w = SPEED[b, 0] * size
    slope = (1/np.expm1(HBAR*w/(KB*(T0 + 0.5)))
             - 1/np.expm1(HBAR*w/(KB*(T0 - 0.5))))
    term = (HBAR*gz * SPEED[b, 0]*gz/size * slope
            * damping(size, w, T0, MASS, XI2[b, 0]) / (B*T0*w**2))
    force += COUNT[b, 0] * 8 * np.sum(term) * (0.04*qc/(2*PI))**3
kappa0 = response(base, base.heat_source)
drag0 = response(base, base.drag_source)
close(force / E, drag0, 3e-3)

# Closed forms in the classical limit against the full mode sums
hot = modes(3000.0)
kappa_hot = response(hot, hot.heat_source)
close(kappa_hot, KB*QD / (2*PI**2*B*3000), 0.01)
coupling = np.sqrt(PI*MASS/(2*KB*T0)) * XI2 / (RHO*SPEED*KB*T0)
drag_branch = COUNT*KB*coupling*qc**2 / (12*PI**2*E*B*T0*SPEED)
close(drag0, drag_branch.sum(), 0.01)


def heat_loss(y):
    return np.sum(COUNT * y * np.arctan(1/y)) / 3


def drag_loss(a):
    return np.sum(drag_branch*a*np.exp(a)*special.exp1(a)) / drag_branch.sum()


y = np.sqrt(SPEED / (B*3000*5e-9)) / (SPEED*QD)
close(response(hot, hot.heat_source, hot.vg/5e-9)/kappa_hot,
      1 - heat_loss(y), 0.01)
a = SPEED / (B*T0*1e-6) / (SPEED*qc)**2
close(response(base, base.drag_source, base.vg/1e-6)/drag0,
      1 - drag_loss(a), 0.01)
w1 = 1.0e13
close(response(hot, hot.heat_source, hot.bulk*(hot.omega/w1)**2)/kappa_hot,
      heat_loss(w1/(SPEED*QD)), 0.01)
close(response(base, base.drag_source, base.bulk*(base.omega/w1)**2)/drag0,
      drag_loss((w1/(SPEED*qc))**2), 0.01)

# Cross-section: weak-contrast angular integral, then small-q limit
ca, wa = np.polynomial.legendre.leggauss(80)
X = np.sqrt(2*(1 - ca))
amp = 0.01 * (np.sin(X) - X*np.cos(X)) / X**3
close(cross_section(np.array([1.0]), 0.01)[0],
      2*PI*np.sum(wa*(1 - ca)*amp**2), 0.02)
close(cross_section(np.array([0.02]), CONTRAST)[0],
      4*PI/9*CONTRAST**2*0.02**4, 0.01)

# Reciprocity with momentum-conserving collisions and boundaries
left = np.sum(base.heat * amplitude(base, base.gamma, base.vg/1e-6, 0.5))
right = np.sum(base.heat*base.gamma/base.vg**2
               * amplitude(base, base.heat_source, base.vg/1e-6, 0.5))
close(left, right, 1e-8)

# Inclusions adjusted to the conductivity reached with boundaries
target = response(base, base.heat_source, base.vg/LENGTH)


def matched(radius):
    """Volume fraction, inverse free path, and kept drag at equal kappa."""
    per_fraction = (cross_section(q*radius, CONTRAST) * radius**2
                    / (4*PI*radius**3/3))
    f = optimize.brentq(lambda z: response(
        base, base.heat_source, z*base.vg*per_fraction) - target, 1e-6, 0.5)
    kept = response(base, base.drag_source, f*base.vg*per_fraction)/drag0
    return f, f*per_fraction, kept


fraction, inverse_path, kept_inclusion = matched(RADIUS)


def row(m, source=None, extra=0.0, share=0.0):
    source = m.drag_source if source is None else source
    added = (0.0, m.vg/LENGTH, m.vg*inverse_path)
    k = [response(m, m.heat_source, extra + z, share) for z in added]
    d = [response(m, source, extra + z, share) for z in added]
    return (k[0], 1e6*d[0], 100*k[1]/k[0], 100*d[1]/d[0],
            100*k[2]/k[0], 100*d[2]/d[0])


def valley_source(ml, mt):
    """Drag source averaged over valleys with ellipsoidal masses."""
    x, w = np.polynomial.legendre.leggauss(24)
    x, w = ((x + 1)/2)[:, None, None], (w/2)[:, None, None]
    s2 = 1 - x**2
    xi2 = np.concatenate([(XI_D + XI_U*x**2)**2, XI_U**2*s2*x**2/2], axis=1)
    gam = damping(q, base.omega, T0, 1/(x**2/ml + s2/mt), xi2)
    along, across = np.sum(w*gam*x**2, 0), np.sum(w*gam*s2/2, 0)
    return 3*(along/ml + 2*across/mt) / (1/ml + 2/mt) / E


close(response(base, valley_source(MASS, MASS)), drag0, 1e-6)
main = row(base)
heavy = row(modes(mass=16*MASS))
assert main[3] < main[2] and main[5] > main[4]
assert heavy[3] > main[3] and heavy[5] < main[5]


def quantiles(values, weights):
    order = np.argsort(values.ravel())
    total = np.cumsum(weights.ravel()[order])
    return np.interp([0.1, 0.5, 0.9], total/total[-1], values.ravel()[order])


freq = base.omega / (2*PI) / 1e12
path = base.vg / base.bulk * 1e9
wk = base.heat * base.heat_source / base.bulk
ws = base.heat * base.drag_source / base.bulk
fk, fs = quantiles(freq, wk), quantiles(freq, ws)
pk, ps = quantiles(path, wk), quantiles(path, ws)
assert fs[1] < fk[1] and ps[1] > pk[1]


def difference(log_length):
    z = base.vg / np.exp(log_length)
    return (response(base, base.drag_source, z)/drag0
            - response(base, base.heat_source, z)/kappa0)


crossing = np.exp(optimize.brentq(difference, np.log(1e-4), np.log(10.0)))
limit = optimize.brentq(lambda z: matched(z)[2] - target/kappa0,
                        RADIUS, 1.0e-9, xtol=1e-13)

print(f"Temperature {T0:.0f} K; electrons {N_EL/1e6:.1e} cm^-3")
print(f"Density {RHO:.0f} kg/m^3; bulk rate constant B {B:.2e} s/K")
print(f"Speeds L, T: {SPEED[0,0]:.0f}, {SPEED[1,0]:.0f} m/s")
print(f"Deformation potentials d, u: {XI_D/E:.1f}, {XI_U/E:.1f} eV")
print("Effective potentials L, each T: "
      f"{np.sqrt(XI2[0,0])/E:.2f}, {np.sqrt(XI2[1,0])/E:.2f} eV")
print(f"Valley masses long, trans: {M_LONG/sc.m_e:.2f}, "
      f"{M_TRANS/sc.m_e:.2f} m_e; mean {MASS/sc.m_e:.3f} m_e")
print(f"Debye q {QD/1e9:.2f} nm^-1; drag cutoff q_c {qc/1e9:.3f} nm^-1")
print("Debye frequencies L, T: "
      f"{SPEED[0,0]*QD/2/PI/1e12:.2f}, {SPEED[1,0]*QD/2/PI/1e12:.2f} THz")
print("Drag cutoff frequencies L, T: "
      f"{SPEED[0,0]*qc/2/PI/1e12:.3f}, {SPEED[1,0]*qc/2/PI/1e12:.3f} THz")
print(f"Bulk kappa {kappa0:.1f} W/(m K); classical "
      f"{KB*QD/(2*PI**2*B*T0):.1f} W/(m K)")
print(f"Bulk drag |S| {drag0*1e6:.1f} uV/K; closed form L, T: "
      f"{drag_branch[0,0]*1e6:.1f}, {drag_branch[1,0]*1e6:.1f} uV/K")
print("Weights at 10, 50, 90 percent of the total:")
for name, v, unit in (("kappa frequency", fk, "THz"),
                      ("drag frequency", fs, "THz"),
                      ("kappa free path", pk, "nm"),
                      ("drag free path", ps, "nm")):
    print(f"  {name}: {v[0]:.4g}, {v[1]:.4g}, {v[2]:.4g} {unit}")
print("kappa share below the drag 90 percent frequency: "
      f"{100*wk[freq < fs[2]].sum()/wk.sum():.1f} percent")
print("Boundary length: kept kappa, kept drag (percent)")
for length in (1e-5, 1e-6, 1e-7, LENGTH, 2e-8):
    z = base.vg / length
    print(f"  {length*1e9:.0f} nm: "
          f"{100*response(base, base.heat_source, z)/kappa0:.2f}, "
          f"{100*response(base, base.drag_source, z)/drag0:.2f}")
print(f"Equal fractions kept without carrier damping at boundary length {crossing*1e3:.2f} mm")
print(f"Equal-kappa target {target:.2f} W/(m K); contrast {CONTRAST:.1f}")
print("Inclusion radius: volume fraction, kept drag (percent)")
for radius in (0.2e-9, RADIUS, 0.5e-9, 1.0e-9):
    f, _, kept = matched(radius)
    print(f"  {radius*1e9:.1f} nm: {100*f:.3f}, {100*kept:.2f}")
print(f"Radius where kept drag equals kept kappa: {limit*1e9:.3f} nm")
print(f"Drag left, {LENGTH*1e9:.0f} nm boundaries: "
      f"{drag0*1e6*main[3]/100:.2f} uV/K")
print(f"Drag left, {RADIUS*1e9:.1f} nm inclusions: "
      f"{drag0*1e6*kept_inclusion:.2f} uV/K")
nc = 12 * (MASS*KB*T0/(2*PI*HBAR**2))**1.5
qs = np.sqrt(N_EL*E**2/(11.7*sc.epsilon_0*KB*T0))
print(f"Electron density / band density: {N_EL/nc:.5f}")
print(f"Screening wavenumber {qs/1e9:.4f} nm^-1 (permittivity 11.7)")
print("Variants (screening taken equal for all strains): kappa W/(m K), |S| uV/K; then percent kept:")
print("  boundaries kappa, S; inclusions kappa, S")
isotopes = ATOM_VOLUME*2.0e-4*base.omega**4/(4*PI*SPEED**3)
t = (q/qc)**2
variants = (
    ("main model", main),
    ("electron mass x16", heavy),
    ("bent dispersion", row(modes(bent=True))),
    ("isotopes, variance 2e-4", row(base, extra=isotopes)),
    ("half normal collisions", row(base, share=0.5)),
    ("damping by carriers", row(base, extra=N_EL*base.gamma)),
    # All strains screened alike; in many-valley silicon carriers screen only
    # the valley-averaged shift, which is zero for transverse waves
    ("screening", row(base, base.drag_source*(q**2/(q**2+qs**2))**2)),
    ("electron exponent -1/2",
     row(base, base.drag_source*electron_shape(-0.5, t))),
    ("electron exponent 3/2",
     row(base, base.drag_source*electron_shape(1.5, t))),
    ("ellipsoidal valleys", row(base, valley_source(M_LONG, M_TRANS))),
    ("200 K", row(modes(200.0))))
for name, v in variants:
    print(f"  {name}: {v[0]:.1f}, {v[1]:.1f}; {v[2]:.1f}, {v[3]:.2f}; "
          f"{v[4]:.1f}, {v[5]:.1f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
Temperature 300 K; electrons 1.0e+17 cm^-3
Density 2330 kg/m^3; bulk rate constant B 1.50e-19 s/K
Speeds L, T: 9000, 5400 m/s
Deformation potentials d, u: 1.0, 9.0 eV
Effective potentials L, each T: 4.82, 2.32 eV
Valley masses long, trans: 0.92, 0.19 m_e; mean 0.321 m_e
Debye q 11.39 nm^-1; drag cutoff q_c 0.934 nm^-1
Debye frequencies L, T: 16.32, 9.79 THz
Drag cutoff frequencies L, T: 1.338, 0.803 THz
Bulk kappa 160.3 W/(m K); classical 177.1 W/(m K)
Bulk drag |S| 258.9 uV/K; closed form L, T: 113.2, 146.4 uV/K
Weights at 10, 50, 90 percent of the total:
  kappa frequency: 1.027, 5.205, 9.958 THz
  drag frequency: 0.3062, 0.8133, 1.665 THz
  kappa free path: 35.53, 126.6, 3269 nm
  drag free path: 1564, 5456, 3.691e+04 nm
kappa share below the drag 90 percent frequency: 16.3 percent
Boundary length: kept kappa, kept drag (percent)
  10000 nm: 91.34, 59.03
  1000 nm: 75.06, 18.39
  100 nm: 41.02, 2.59
  50 nm: 29.28, 1.33
  20 nm: 16.29, 0.54
Equal fractions kept without carrier damping at boundary length 9.74 mm
Equal-kappa target 46.94 W/(m K); contrast 1.3
Inclusion radius: volume fraction, kept drag (percent)
  0.2 nm: 2.141, 80.66
  0.3 nm: 1.569, 65.81
  0.5 nm: 1.598, 36.13
  1.0 nm: 3.193, 6.85
Radius where kept drag equals kept kappa: 0.561 nm
Drag left, 50 nm boundaries: 3.44 uV/K
Drag left, 0.3 nm inclusions: 170.37 uV/K
Electron density / band density: 0.00364
Screening wavenumber 0.0773 nm^-1 (permittivity 11.7)
Variants (screening taken equal for all strains): kappa W/(m K), |S| uV/K; then percent kept:
  boundaries kappa, S; inclusions kappa, S
  main model: 160.3, 258.9; 29.3, 1.33; 29.3, 65.8
  electron mass x16: 160.3, 15838.1; 29.3, 15.35; 29.3, 22.4
  bent dispersion: 96.3, 258.9; 19.9, 1.33; 31.7, 65.9
  isotopes, variance 2e-4: 153.5, 258.7; 29.5, 1.33; 30.2, 65.8
  half normal collisions: 245.3, 261.9; 24.7, 1.32; 20.9, 65.1
  damping by carriers: 159.5, 254.4; 29.4, 1.35; 29.0, 65.6
  screening: 160.3, 244.8; 29.3, 1.39; 29.3, 64.5
  electron exponent -1/2: 160.3, 305.1; 29.3, 1.00; 29.3, 71.9
  electron exponent 3/2: 160.3, 190.5; 29.3, 2.29; 29.3, 52.7
  ellipsoidal valleys: 160.3, 223.2; 29.3, 1.85; 29.3, 62.6
  200 K: 216.7, 474.9; 21.2, 0.60; 23.1, 66.1
ALL CHECKS PASSED
```
